# Is a 200 ns pulse isothermal in GaN on SiC?

**Result.** The diffusion time $L^2/\alpha$ is about 17 ns for 1 µm of GaN and 60 µs for 100 µm of silicon carbide. A 200 ns pulse is therefore long for the film and short for the substrate. It avoids most of the substrate heating, but it is close to isothermal only at low power. In the example below, 10 W per millimetre of gate width warms the heated strip by about 53 K in 200 ns and lowers the current by about 15% relative to its value at 300 K, if the current is inversely proportional to the absolute mean temperature of the strip and the power is held constant. At fixed voltage the falling current reduces the power, and the drop is about 13%. Under the same law, the pulse keeps the current error below 1% only if the power stays below about 0.6 W/mm, and a resistive GaN/SiC interface lowers that limit further.

## Back-of-envelope argument

Let $k$ be the thermal conductivity and $C$ the heat capacity per volume. In a layer of thickness $L$ with a temperature difference $\theta$ across it, the stored heat per area is of order $CL\theta$ and the heat flux is of order $k\theta/L$. Their ratio is a time:

$$t_L\sim\frac{CL\theta}{k\theta/L}=\frac{L^2}{\alpha},\qquad \alpha=\frac{k}{C}.$$

Rough room-temperature values are $k=160$ W/(m K) and $C=2.7$ J/(cm³ K) for GaN, and 370 W/(m K) and 2.2 J/(cm³ K) for SiC. They give $\alpha=0.593$ and 1.68 cm²/s. Hence

$$t_{\rm GaN}=\frac{(10^{-4}\,\text{cm})^2}{0.593\,\text{cm}^2/\text{s}}=17\text{ ns},\qquad
t_{\rm SiC}=\frac{(10^{-2}\,\text{cm})^2}{1.68\,\text{cm}^2/\text{s}}=60\ \mu\text{s}.$$

In 200 ns heat spreads in SiC over about $\sqrt{\alpha t}=5.8$ µm, a small part of the 100 µm substrate.

These times do not say how hot the channel gets. For that, take a transistor at 20 V and 0.5 A/mm, so that the power per gate width is $P=10$ W/mm $=10^4$ W/m. Let the heat enter through a surface strip of width $2a=1$ µm, much longer than it is wide. Away from the strip the heat flows through half-cylinders of area $\pi r$ per unit length, so $P=-\pi r k\,d\theta/dr$. Integrating from $r=a$ to the edge of the warm region, $r=\sqrt{\alpha t}$, gives

$$\theta\sim\frac{P}{\pi k}\ln\frac{\sqrt{\alpha t}}{a}.$$

With the properties of SiC everywhere this is $8.6\text{ K}\times\ln(5.8/0.5)=21$ K.

Suppose that the current follows $I\propto T^{-1}$, a chosen model law, and that "isothermal" means a current error below 1%. The allowed rise above 300 K is then $300(1/0.99-1)=3.03$ K. The crude estimate exceeds this sevenfold, so the pulse is not isothermal.

## Settling of a slab

The controlled derivation assumes Fourier conduction, properties that do not change with temperature, and a fixed temperature at the back of the substrate. All rises $\theta$ are measured from 300 K.

Consider first a single slab, $0<z<L$, with a constant flux $q$ entering at $z=0$ and $\theta(L)=0$. Energy conservation gives

$$C\frac{\partial\theta}{\partial t}=k\frac{\partial^2\theta}{\partial z^2}.$$

The final profile is $\theta_\infty=q(L-z)/k$. The difference $\theta_\infty-\theta$ obeys the same equation, has zero slope at the front because both profiles carry the flux $q$ there, and vanishes at the back. Its modes are $\cos\beta_nz$ with $\cos\beta_nL=0$, so

$$\beta_n=\frac{(2n+1)\pi}{2L},\qquad n=0,1,2,\ldots$$

Each mode decays as $e^{-\alpha\beta_n^2t}$. The slowest has the time constant

$$\tau=\frac1{\alpha\beta_0^2}=\frac{4L^2}{\pi^2\alpha}.$$

This is 6.8 ns for the film and 24 µs for the substrate.

At $t=0$ the difference is the whole final profile. Its expansion coefficients follow from an integration by parts:

$$b_n=\frac{2q}{kL}\int_0^L(L-z)\cos\beta_nz\,dz
=\frac{2q}{kL\beta_n}\int_0^L\sin\beta_nz\,dz=\frac{2q}{kL\beta_n^2}.$$

The boundary term vanishes at both ends, and the last step uses $\cos\beta_nL=0$. Dividing the front temperature by its final value $qL/k$ gives

$$F(t)=1-\frac8{\pi^2}\sum_{n=0}^{\infty}\frac{e^{-(2n+1)^2t/\tau}}{(2n+1)^2}.$$

For $t\ll\tau$, differentiate this and replace the sum over odd numbers, which are spaced by 2, by half an integral:

$$\frac{dF}{dt}\approx\frac{8}{\pi^2\tau}\,\frac12\int_0^\infty e^{-x^2t/\tau}dx=\frac{2}{\pi^{3/2}\sqrt{\tau t}}.$$

Integrating from zero and inserting $\tau$,

$$F\approx\frac{4}{\pi^{3/2}}\sqrt{\frac t\tau}=\frac{2}{L}\sqrt{\frac{\alpha t}{\pi}}.$$

For the substrate at 200 ns this is $2(5.8)/(100\sqrt\pi)=6.5\%$. In one-dimensional flow, then, the pulse avoids more than nine tenths of the substrate's final rise. The film is in the opposite limit: 200 ns is 29 of its time constants, so with its back held at a fixed temperature the drop across it has settled. On a substrate that is still warming, the drop in one-dimensional flow is about 6% short of its final value.

A resistive interface changes the film's time. Let $R$ be its resistance times area, and hold the far side at $\theta=0$. The back condition becomes $-k\,\partial\theta/\partial z=\theta/R$. For a mode $\cos(xz/L)$ it reads

$$x\tan x=B,\qquad B=\frac{L}{kR}.$$

For small $B$, $x\tan x\approx x^2+x^4/3$, so $x^2\approx B(1-B/3)$ and $1/x^2\approx1/B+1/3$. Therefore

$$\tau_R=\frac{L^2}{\alpha x^2}\approx CLR+\frac{L^2}{3\alpha}.$$

With a rough $R=2\times10^{-8}$ m² K/W, $B=0.31$ and $\tau_R=54+5.6\approx60$ ns. The film's settling is then governed mainly by the interface, and 200 ns is about three time constants instead of 29.

## Heating under a narrow strip

Now let a flux $q=P/(2a)$ enter a uniform half-space through the strip $|x|<a$. Heat released over the surface at one instant, with energy $E$ per area, gives a surface rise $E/(C\sqrt{\pi\alpha u})$ after a time $u$. If it is released only within the strip, lateral spreading multiplies the rise at the centre by

$$\int_{-a}^{a}\frac{e^{-x^2/4\alpha u}}{\sqrt{4\pi\alpha u}}dx=\operatorname{erf}\zeta,\qquad \zeta=\frac{a}{2\sqrt{\alpha u}}.$$

The factors multiply because the heat equation separates in $x$ and $z$. Adding the heat released throughout the pulse,

$$\theta=\frac qC\int_0^t\frac{\operatorname{erf}\zeta}{\sqrt{\pi\alpha u}}\,du.$$

Integrate by parts, using $d\zeta/du=-\zeta/(2u)$ and the fact that $\zeta\sqrt u=a/(2\sqrt\alpha)$ is constant:

$$\theta=\frac qC\left[2\sqrt{\frac{t}{\pi\alpha}}\operatorname{erf}z_t+\frac{a}{\pi\alpha}\int_0^t e^{-\zeta^2}\frac{du}{u}\right],\qquad z_t=\frac{a}{2\sqrt{\alpha t}}.$$

With $y=\zeta^2$ one has $du/u=-dy/y$. The integral becomes $E_1(z_t^2)=\int_{z_t^2}^{\infty}e^{-y}dy/y$. Since $C\alpha=k$,

$$\theta=\frac qk\left[2\sqrt{\frac{\alpha t}{\pi}}\operatorname{erf}z_t+\frac a\pi E_1(z_t^2)\right].$$

There are two useful limits. At late times $z_t\ll1$, so $\operatorname{erf}z_t\approx2z_t/\sqrt\pi$ and $E_1(z_t^2)\approx-\gamma-\ln z_t^2$, where $\gamma=0.577$ is Euler's constant. The first term in the bracket becomes $2a/\pi$. With $qa=P/2$,

$$\theta\approx\frac{P}{2\pi k}\left[2+\ln\frac{4\alpha t}{a^2}-\gamma\right].$$

For SiC everywhere this is $4.3(2+6.29-0.58)=33$ K. For GaN everywhere it is $9.95(2+5.25-0.58)=66$ K.

At early times $z_t\gg1$, lateral spreading is absent, and $\theta\approx2q\sqrt{\alpha t/\pi}/k$. Setting this equal to the allowed 3.03 K in GaN gives

$$t=\frac\pi\alpha\left(\frac{3.03\,k}{2q}\right)^2\approx31\text{ ps}.$$

By then heat has spread about 43 nm. A one-speed estimate of the phonon mean free path, $3k/(Cv)$ with a rough $v=5000$ m/s, is 36 nm. Fourier's law is doubtful at such distances, so 31 ps is only an order-of-magnitude estimate. It still shows that shortening a pulse from 200 ns to tens of nanoseconds cannot make it isothermal at this power.

## The layered device

For a real film on a substrate, take parallel fingers with a pitch $p=40$ µm, all pulsed together, and expand the surface flux in cosines:

$$q(x)=\frac Pp\left[1+2\sum_{n=1}^\infty S_n\cos\lambda_nx\right],\qquad
\lambda_n=\frac{2\pi n}{p},\quad S_n=\frac{\sin\lambda_na}{\lambda_na}.$$

After a Laplace transform in time, with variable $s$, each cosine obeys

$$\frac{d^2\tilde\theta}{dz^2}=g^2\tilde\theta,\qquad g=\sqrt{\lambda_n^2+s/\alpha}.$$

Define the impedance $Z$ as temperature divided by downward flux. In the substrate, of thickness $L_2$, the solution that vanishes at the back is $\sinh g_2(L_2-z)$, with $z$ measured from the interface. Hence

$$Z_b=\frac{\tanh g_2L_2}{k_2g_2}+R,$$

with $R=0$ for an ideal interface.

In the film, let $J$ be the flux at the top and $Z_1=1/(k_1g_1)$. The temperature and flux at depth $z$ below the surface are

$$\tilde\theta=J(Z\cosh g_1z-Z_1\sinh g_1z),\qquad
j=J\left(\cosh g_1z-\frac Z{Z_1}\sinh g_1z\right).$$

Requiring $\tilde\theta=Z_bj$ at the film's lower face, $z=L_1$, and dividing by $\cosh g_1L_1$ gives

$$Z=Z_1\frac{Z_b+Z_1\tanh g_1L_1}{Z_1+Z_b\tanh g_1L_1}.$$

A flux switched on at $t=0$ contributes a factor $1/s$, and averaging $\cos\lambda_nx$ over the strip gives another $S_n$. The transformed mean rise is therefore

$$\tilde\theta_{\rm mean}=\frac{P}{ps}\left[Z(\lambda=0)+2\sum_{n=1}^\infty S_n^2Z(\lambda_n)\right].$$

The centre rise has $S_n$ in place of $S_n^2$. Numerical inversion by the Gaver–Stehfest method, with an ideal interface, gives these strip means:

| Time after switch-on | Mean rise |
|---|---:|
| 20 ns | 39 K |
| 200 ns | 53 K |
| 2 µs | 65 K |
| steady state | 119 K |

At 200 ns the centre is 56.5 K above the base, between the all-SiC and all-GaN values of 33 and 66 K.

## Comparison and decision

The crude estimate of 21 K and the strip result of 33 K for uniform SiC have the same logarithm. The missing part is the constant $2+\ln4-\gamma=2.81$, which multiplies $P/(2\pi k)=4.3$ K and adds 12 K. The rough argument decides the question correctly, but it is too low to serve as a temperature estimate.

Using the layered mean rise, the fractional current error is

$$1-\frac{300}{300+52.8}=0.15.$$

A weaker law, $I\propto T^{-1/2}$, still gives 8%. At fixed pulse length and geometry the rise is proportional to power in this linear model, so the 1% limit is

$$P_{\max}=10\times\frac{3.03}{52.8}=0.57\text{ W/mm}.$$

Comparing two pulse lengths is a weak test of isothermal operation. Between 20 and 200 ns the model current falls from $300/338.7=0.886$ to $300/352.8=0.850$ of its 300 K value, a change of 4%. The error at 200 ns is nevertheless 15%. Of the 53 K reached at 200 ns, 39 K are already present at 20 ns, and the comparison does not reveal them.

The pulse does remove much of the heating: with an ideal interface, 53 K is less than half of the steady 119 K. Under the strip the top of the SiC reaches about 20 K of its steady 86 K. This 23% is more than the 6.5% of one-dimensional flow, because the spreading region near the strip warms quickly. The steady value also depends on the neighbours. Doubling the pitch at fixed power per finger lowers it to 91 K. During 200 ns, by contrast, heat travels only a few micrometres of the 40 µm between fingers.

## What real devices change

The inputs are rough values for a GaN transistor on SiC, not data for a particular device. Changing one assumption at a time, with the initial power held at 10 W/mm, moves the 53 K mean rise as follows.

- The interface resistance used above raises it to 78 K. This lowers the 1% power limit to $10(3.03/77.6)=0.39$ W/mm.
- Halving the heated width to 0.5 µm raises it to 66 K. At high drain voltage the heat can be concentrated near the drain edge of the gate, so the assumed 1 µm may be too wide. A width of 0.25 µm gives 80 K, a change as large as that from the interface.
- Letting both conductivities fall as $T^{-1.4}$ raises it to 60 K, from a two-dimensional finite-volume solution with implicit time steps. The steady rise is affected more: at the same power it goes from 119 K to about 160 K.
- A GaN conductivity of 130 or 230 W/(m K) in place of 160 gives 61 or 42 K. Reducing the vertical conductivity of SiC by 20% gives 54 K. Raising both heat capacities by 10% gives 52 K.
- At fixed voltage, the falling current reduces the power. Using the final, lowest current throughout means solving $\theta=52.8/(1+\theta/300)$, which gives 46 K. With the other assumptions unchanged, the rise lies between 46 and 53 K. Following the power in time puts it at the lower end, about 46 K, with a current error of 13%.

None of these changes brings the rise near 3 K. There is also a limit to the heat equation itself. The one-speed mean free path is an average, and phonons with much longer paths carry part of the heat. For a film and a heated strip of only 1 µm, Fourier's law with one conductivity per layer is therefore approximate, and close to a small heat source it probably gives too low a rise. The mean field, 20 V across 1 µm, is 0.2 MV/cm, well below a rough breakdown field of 3 MV/cm, although the local peak field is higher than the mean. Repeating the pulse at 0.1% duty gives a time-averaged rise of only $0.001\times119=0.12$ K, the pulses themselves included, so little heat is carried from one pulse to the next.

Charge trapping can also change a pulsed current, and this thermal model does not describe it. A difference between pulsed and steady curves is therefore not by itself a measure of temperature. For the thermal question, the pulse length must be judged together with the power density, the heated width and the allowed current error.

Numerical values quoted here were computed with a short program.
